**Surface rise of an amorphized silicon layer**

The program tests the rise $\Delta h=h_0d/(1-d)$, where $h_0$ is the initial crystal thickness and $d$ is the density deficit of the amorphous layer in place. For $h_0=100$ nm and $d=0.018$ it prints 1.833 nm. It stretches an explicit diamond lattice by this rise, displaces the atoms randomly in height, and asserts that the deficit counted in an interior window agrees with $d$ to within 0.03 percentage points. It also asserts that the free-expansion rise of 0.607 nm fails this count; the counted deficit is then 0.60 percent. A three-dimensional elastic and viscous calculation is asserted to agree within 0.01 nm with the stress-corrected thickness formula, from a thickness gain of 1.08 nm without flow to 1.833 nm after full flow. The program treats the crystal below as rigid. A layer still under stress in an implant window also lifts that crystal, by about 0.5 nm without flow, so its step against masked crystal would be about 1.6 nm. A minimum-energy plate calculation is asserted to reproduce the wafer's top strain and curvature within 0.5 percent, for a layer covering the whole wafer. The crystal's atomic density is checked against the molar volume of silicon. The remaining output sizes the implanted and sputtered atoms, residual stress, depth uncertainty, wafer stretching and wafer bow, using rough typical parameters.

## Numerical check

```python
"""
Surface rise of a silicon layer amorphized at fixed lateral area.

Result under test, with a rigid crystal below: rise = h0 * d / (1 - d)
  h0 : thickness of the crystal layer before amorphization (nm)
  d  : fractional density deficit of the amorphous layer in place
If d is instead the stress-free deficit and a biaxial stress s remains,
  thickness = h0 / (1 - d) * (1 + 2 (1 - 2 nu) s / E)
  E, nu : Young modulus (GPa) and Poisson ratio of amorphous silicon
Tensile stress is positive. E and nu are crystal <100> values, used as
rough stand-ins for amorphous silicon. Residual stress, sputter yield
and depth uncertainty are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

# Inputs
h0 = 100.0                 # nm
d = 0.018
E = 130.0                  # GPa, amorphous silicon
nu = 0.28
residual_stress = -0.2     # GPa, left after flow under the ion beam
fluence_cm2 = 1.0e15       # silicon ions per cm2
sputter_yield = 1.0        # atoms removed per ion
depth_error = 5.0          # nm
wafer_thickness = 500.0e3  # nm
wafer_modulus = 180.0      # GPa, biaxial
scan_length = 1.0e6        # nm

# Crystal density from the lattice parameter, checked by molar volume
a = constants.value("lattice parameter of silicon") * 1e9
n_crystal = 8.0 / a**3     # atoms per nm3
molar_volume = constants.value("molar volume of silicon") * 1e27
assert abs(n_crystal * molar_volume / constants.N_A - 1.0) < 1e-5
n_amorphous = (1.0 - d) * n_crystal

# Main result and the free-expansion comparison
rise = h0 * d / (1.0 - d)
h_amorphous = h0 + rise
free_strain = (1.0 - d) ** (-1.0 / 3.0) - 1.0
free_rise = h0 * free_strain

# Test: count atoms in an explicit lattice after a vertical stretch.
# Random heights remove the atomic planes, so a window count is smooth.
rng = np.random.default_rng(7)
basis_z = np.array([0, 0, 0.5, 0.5, 0.25, 0.25, 0.75, 0.75])
cells_high = int(round(h0 / a))
lateral_cells = 20
column_z = (np.arange(cells_high)[:, None] + basis_z).ravel() * a
atom_z = np.tile(column_z, lateral_cells**2)
area = (lateral_cells * a) ** 2


def counted_deficit(surface_rise):
    """Density deficit counted between two interior planes."""
    z = atom_z * (1.0 + surface_rise / h0)
    z = z + rng.normal(0.0, 0.1, z.size)
    count = np.count_nonzero((z > 5.0) & (z < 95.0))
    return 1.0 - count / (area * 90.0) / n_crystal


deficit_constrained = counted_deficit(rise)
deficit_free_rise = counted_deficit(free_rise)
# Atoms crossing the window edges give a relative noise near 5e-5.
assert abs(deficit_constrained - d) < 3e-4
assert abs(deficit_free_rise - d) > 0.01


# Stress correction for a stress-free density deficit d
def rise_with_stress(stress):
    return h_amorphous * (1.0 + 2.0 * (1.0 - 2.0 * nu) * stress / E) - h0


elastic_stress = -E * free_strain / (1.0 - nu)
elastic_rise = rise_with_stress(elastic_stress)
residual_rise = rise_with_stress(residual_stress)

# Test: 3D elastic-viscous layer with logarithmic strains, which add
# when stretches along fixed axes multiply. Lateral total strain is zero.
lame = E * nu / ((1.0 + nu) * (1.0 - 2.0 * nu))
shear = E / (2.0 * (1.0 + nu))
swelling = -np.log(1.0 - d) / 3.0


def layer_state(flow_strain):
    """Stress vector and thickness gain for a given flow strain."""
    ex = -swelling - flow_strain[0]
    ey = -swelling - flow_strain[1]
    ez = -lame * (ex + ey) / (lame + 2.0 * shear)
    elastic = np.array([ex, ey, ez])
    stress = lame * elastic.sum() + 2.0 * shear * elastic
    total_z = swelling + flow_strain[2] + ez
    return stress, h0 * np.expm1(total_z)


def flow_rate(time, flow_strain):
    stress, _ = layer_state(flow_strain)
    return (stress - stress.mean()) / (2.0 * shear)


flow = solve_ivp(flow_rate, (0.0, 40.0), np.zeros(3),
                 rtol=1e-9, atol=1e-13)
assert flow.success
states = [layer_state(p) for p in flow.y.T]
for stress, simulated_rise in states:
    # The linear formula omits squares of strains below 0.01.
    assert abs(simulated_rise - rise_with_stress(stress[0])) < 0.01
assert abs(states[0][0][0] - elastic_stress) < 0.01
assert abs(states[-1][0][0]) < 1e-5
assert abs(states[-1][1] - rise) < 1e-4


# Wafer response to a compressed film covering its whole face:
# top strain and curvature
def wafer_response(stress):
    force = abs(stress) * h_amorphous
    strain = 4.0 * force / (wafer_modulus * wafer_thickness)
    curvature = 6.0 * force / (wafer_modulus * wafer_thickness**2)
    return strain, curvature


def minimum_energy_response(stress):
    """Minimize plate energy over mean strain and curvature."""
    nodes, weights = np.polynomial.legendre.leggauss(4)
    film = h_amorphous / wafer_thickness
    film_modulus = E / (1.0 - nu)
    rows, targets = [], []
    parts = [(-0.5, 0.5, wafer_modulus, 0.0),
             (0.5, 0.5 + film, film_modulus, abs(stress) / film_modulus)]
    for low, high, modulus, natural_strain in parts:
        z = 0.5 * (high + low) + 0.5 * (high - low) * nodes
        root = np.sqrt(0.5 * (high - low) * weights * modulus)
        rows.append(np.column_stack([root, root * z]))
        targets.append(root * natural_strain)
    solution = np.linalg.lstsq(np.vstack(rows),
                               np.concatenate(targets), rcond=None)[0]
    return solution[0] + 0.5 * solution[1], solution[1] / wafer_thickness


# The thin-film formulas omit terms of relative order film/wafer.
assert np.allclose(wafer_response(elastic_stress),
                   minimum_energy_response(elastic_stress),
                   rtol=0.005, atol=0.0)
wafer_strain, _ = wafer_response(elastic_stress)
_, residual_curvature = wafer_response(residual_stress)
stretch_loss = 2.0 * wafer_strain * h_amorphous
bow = residual_curvature * scan_length**2 / 8.0

# Atoms added by the beam and removed by sputtering
fluence_nm2 = fluence_cm2 * 1e-14
added_height = fluence_nm2 / n_amorphous
sputtered_height = sputter_yield * added_height
depth_effect = depth_error * d / (1.0 - d)

print("INPUTS")
print(f"crystal layer thickness: {h0:.1f} nm")
print(f"density deficit: {100*d:.1f} percent")
print(f"Young modulus, amorphous (rough): {E:.0f} GPa")
print(f"Poisson ratio, amorphous (rough): {nu:.2f}")
print(f"residual stress (rough): {residual_stress:.1f} GPa")
print(f"ion fluence: {fluence_cm2:.1e} per cm2")
print(f"sputter yield (rough): {sputter_yield:.1f} atoms per ion")
print(f"amorphous depth uncertainty: {depth_error:.1f} nm")
print(f"wafer thickness: {wafer_thickness/1e3:.0f} um")
print(f"wafer biaxial modulus (rough): {wafer_modulus:.0f} GPa")
print(f"profilometer scan: {scan_length/1e6:.1f} mm")
print("MAIN RESULT")
print(f"lattice parameter: {a:.4f} nm")
print(f"crystal atomic density: {n_crystal:.3f} per nm3")
print(f"amorphous atomic density: {n_amorphous:.3f} per nm3")
print(f"atoms per area in layer: {n_crystal*h0:.1f} per nm2")
print(f"amorphous thickness: {h_amorphous:.3f} nm")
print(f"surface rise: {rise:.3f} nm = {10*rise:.2f} angstrom")
print(f"first-order rise h0*d: {h0*d:.3f} nm")
print(f"rise if 100 nm is the final thickness: {d*h0:.3f} nm")
print("COMPARISONS")
print(f"free linear expansion: {100*free_strain:.3f} percent")
print(f"thickness gain if free laterally: {free_rise:.3f} nm")
print(f"counted deficit, full rise: {100*deficit_constrained:.2f} percent")
print(f"counted deficit, free rise: {100*deficit_free_rise:.2f} percent")
print(f"stress without flow: {elastic_stress:.2f} GPa")
print(f"thickness gain without flow: {elastic_rise:.2f} nm")
print(f"simulated thickness gain without flow: {states[0][1]:.2f} nm")
print(f"simulated rise after full flow: {states[-1][1]:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"height added by implanted atoms: {added_height:.2f} nm")
print(f"height lost by sputtering: {sputtered_height:.2f} nm")
print(f"thickness gain with residual stress: {residual_rise:.2f} nm")
print(f"thickness loss from residual stress: {rise-residual_rise:.2f} nm")
print(f"effect of depth uncertainty: {depth_effect:.2f} nm")
print(f"wafer top strain, no flow: {wafer_strain:.1e}")
print(f"height lost by wafer stretching: {stretch_loss:.4f} nm")
print(f"wafer bow over scan, residual stress: {bow:.2f} nm")
print("all good")
```

Printed output:

```
INPUTS
crystal layer thickness: 100.0 nm
density deficit: 1.8 percent
Young modulus, amorphous (rough): 130 GPa
Poisson ratio, amorphous (rough): 0.28
residual stress (rough): -0.2 GPa
ion fluence: 1.0e+15 per cm2
sputter yield (rough): 1.0 atoms per ion
amorphous depth uncertainty: 5.0 nm
wafer thickness: 500 um
wafer biaxial modulus (rough): 180 GPa
profilometer scan: 1.0 mm
MAIN RESULT
lattice parameter: 0.5431 nm
crystal atomic density: 49.940 per nm3
amorphous atomic density: 49.041 per nm3
atoms per area in layer: 4994.0 per nm2
amorphous thickness: 101.833 nm
surface rise: 1.833 nm = 18.33 angstrom
first-order rise h0*d: 1.800 nm
rise if 100 nm is the final thickness: 1.800 nm
COMPARISONS
free linear expansion: 0.607 percent
thickness gain if free laterally: 0.607 nm
counted deficit, full rise: 1.80 percent
counted deficit, free rise: 0.60 percent
stress without flow: -1.10 GPa
thickness gain without flow: 1.08 nm
simulated thickness gain without flow: 1.08 nm
simulated rise after full flow: 1.833 nm
NEGLECTED EFFECTS
height added by implanted atoms: 0.20 nm
height lost by sputtering: 0.20 nm
thickness gain with residual stress: 1.70 nm
thickness loss from residual stress: 0.14 nm
effect of depth uncertainty: 0.09 nm
wafer top strain, no flow: 5.0e-06
height lost by wafer stretching: 0.0010 nm
wafer bow over scan, residual stress: 0.34 nm
all good
```
